# Extracting a phonon-assisted tunnelling time from field-enhanced emission: test program

```python
"""
Result under test: if electron emission from a deep centre grows with field as
exp(F^2/Fc^2), the phonon-assisted tunnelling time is
    tau = (3*m*hbar/(e^2*Fc^2))**(1/3).
F: electric field; Fc: characteristic field; m: mass along the field.
The lattice supplies extra energy E with weight exp(-b*E), b = 2*tau/hbar.
Internal units: eV, nm, and mass divided by hbar^2 in 1/(eV nm^2).
A field of 0.1 MV/cm exerts a force of 0.01 eV/nm on an electron.
The emitting centre is an acceptor, neutral after electron emission.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy

# Inputs; silicon parameters are rough typical values.
fc_mv = 0.1
mass_ratio = 0.26
depth = 0.55
temperature = 300.0
m_long, m_trans = 0.98, 0.19
permittivity = 11.7
gap = 1.12
breakdown_mv = 0.3
doping_cm3 = 1e16

hbar_ev_fs = sc.hbar / sc.e * 1e15
hbar2_m0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
k_ev = sc.k / sc.e
kt = k_ev * temperature
mass = mass_ratio / hbar2_m0
fc = 0.1 * fc_mv


def tunnelling_time(relative_mass, field_mv):
    field_si = field_mv * 1e8
    return (3 * relative_mass * sc.m_e * sc.hbar
            / (sc.e * field_si)**2)**(1 / 3) * 1e15


tau = tunnelling_time(mass_ratio, fc_mv)
b = 2 * tau / hbar_ev_fs


# Extract the time by quadrature over Airy states, without the final formula.
def airy_density(z):
    ai, aip, _, _ = airy(z)
    return aip**2 - z * ai**2


def airy_enhancement(field, slope):
    a = slope * (field**2 / (2 * mass))**(1 / 3)
    with_field = quad(lambda z: airy_density(z) * np.exp(a * z),
                      -40 / a, 25, limit=500, epsabs=1e-11)[0]
    no_field = quad(lambda u: 2 * u**2 / np.pi * np.exp(-a * u**2),
                    0, np.sqrt(40 / a), epsabs=1e-12)[0]
    return with_field / no_field


b_airy = brentq(lambda s: np.log(airy_enhancement(fc, s)) - 1, 50, 150)
tau_airy = b_airy * hbar_ev_fs / 2
assert abs(tau_airy / tau - 1) < 1e-5
for ratio in (0.5, 1.5):
    assert abs(np.log(airy_enhancement(ratio * fc, b)) - ratio**2) < 1e-5


# Diagonalize a particle in a linear potential in dimensionless units.
def return_amplitude(m, force, imaginary_time):
    x = np.linspace(-16, 16, 801)
    dx = x[1] - x[0]
    diagonal = 1 / (m * dx**2) + force * x
    off = np.full(len(x) - 1, -1 / (2 * m * dx**2))
    energy, states = eigh_tridiagonal(diagonal, off)
    return np.sum(states[len(x) // 2]**2 * np.exp(-imaginary_time * energy))


grid_log = np.log(return_amplitude(1, 1.5, 2) / return_amplitude(1, 0, 2))
assert abs(grid_log - 1.5**2 * 2**3 / 24) < 0.005

# A <111> field has equal components on the three ellipsoid axes.
m_cond = 3 / (1 / m_long + 2 / m_trans)
axis_logs = []
for axis_mass in (m_long, m_trans):
    axis_logs.append(np.log(return_amplitude(axis_mass, 1.5 / np.sqrt(3), 2)
                            / return_amplitude(axis_mass, 0, 2)))
log_111 = axis_logs[0] + 2 * axis_logs[1]
assert abs(log_111 - 1.5**2 * 2**3 / (24 * m_cond)) < 0.01
assert abs(m_cond - mass_ratio) < 0.002


# Maximize the semiclassical exponent alone over the path energy.
def path_exponent(energy):
    action = quad(lambda x: np.sqrt(2 * mass * max(energy - fc * x, 0)),
                  0, energy / fc)[0]
    return b * energy - 2 * action


path = minimize_scalar(lambda e: -path_exponent(e), bounds=(0.001, 0.15),
                       method="bounded", options={"xatol": 1e-9})
energy_opt = path.x
length_opt = energy_opt / fc
transit = quad(lambda x: mass / np.sqrt(2 * mass * (energy_opt - fc * x)),
               0, length_opt)[0] * hbar_ev_fs
assert abs(-path.fun - 1) < 1e-5
assert abs(energy_opt / (fc**2 * b**2 / (8 * mass)) - 1) < 1e-3
assert abs(transit / tau - 1) < 1e-3

# Model phonon band; the total coupling is fixed by the required slope b.
step = 0.0005
index = np.arange(30, 127)
omega = step * index
weights = (1 - ((omega - 0.039) / 0.024)**2)**2
weights /= weights.sum()


def supplied_energy(slope, temp, coupling):
    n = 1 / np.expm1(omega / (k_ev * temp))
    return coupling * np.sum(weights * omega *
                            (n * np.exp(slope * omega)
                             - (n + 1) * np.exp(-slope * omega)))


coupling = depth / supplied_energy(b, temperature, 1)
relaxation = coupling * np.sum(weights * omega)
assert relaxation < depth and b > 1 / kt
strong = 20.0
b_strong = brentq(lambda s: supplied_energy(s, temperature, strong) - depth,
                  0.5 / kt, 300)
assert strong * np.sum(weights * omega) > depth and b_strong < 1 / kt

# Explicit convolution of phonon absorption and emission events.
n_phonon = 1 / np.expm1(omega / kt)
kernel = np.zeros(253)
kernel[126 + index] = coupling * weights * n_phonon
kernel[126 - index] = coupling * weights * (n_phonon + 1)
half = 2600
term = np.zeros(2 * half + 1)
term[half] = 1
total = term.copy()
for count in range(1, 61):
    term = np.convolve(term, kernel, mode="same") / count
    total += term
total *= np.exp(-kernel.sum()) / step
lattice_x = step * np.arange(-half, half + 1)
keep = (lattice_x > 0.1) & (lattice_x < 1.1)
log_lattice = CubicSpline(lattice_x[keep], np.log(total[keep]))

# Average the logarithmic slope over one effective phonon spacing.
curvature = coupling * np.sum(weights * omega**2 *
                             (n_phonon * np.exp(b * omega)
                              + (n_phonon + 1) * np.exp(-b * omega)))
spacing = curvature / depth
slope_lattice = (log_lattice(depth - spacing / 2)
                 - log_lattice(depth + spacing / 2)) / spacing
# Saddle-point counting has a finite-phonon correction of order one percent.
assert abs(slope_lattice / b - 1) < 0.03

nodes, node_weights = np.polynomial.legendre.leggauss(600)


def lattice_rate(field):
    if field == 0:
        u = 0.35 * (nodes + 1)
        energy = u**2
        density = mass * np.sqrt(2 * mass) * u / (2 * np.pi**2)
        measure = 0.35 * node_weights * 2 * u
    else:
        energy = 0.05 + 0.45 * nodes
        scale = (field**2 / (2 * mass))**(1 / 3)
        alpha = (2 * mass * field)**(1 / 3)
        density = mass * alpha / (2 * np.pi) * airy_density(-energy / scale)
        measure = 0.45 * node_weights
    return np.sum(measure * density * np.exp(log_lattice(depth + energy)))


fields = 0.1 * np.linspace(0.02, 0.10, 9)
rates = np.array([lattice_rate(f) for f in fields])
fit_slope = np.polyfit(fields**2, np.log(rates), 1)[0]
fc_lattice = 10 / np.sqrt(fit_slope)
tau_lattice = tunnelling_time(mass_ratio, fc_lattice)
# The real phonon line shape is only locally exponential.
assert abs(tau_lattice / tau - 1) < 0.05
rate_zero = lattice_rate(0)
enhancement_lattice = lattice_rate(fc) / rate_zero
assert abs(np.log(enhancement_lattice) - 1) < 0.12

# Sizes of effects left out of the simple law.
enhancement_100 = (2 * np.exp(mass_ratio / m_long)
                   + 4 * np.exp(mass_ratio / m_trans)) / 6
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e9
barrier = minimize_scalar(lambda r: coulomb / r + fc * r,
                          bounds=(0.1, 30), method="bounded")
lowering = barrier.fun
assert abs(lowering / (2 * np.sqrt(coulomb * fc)) - 1) < 1e-6
direct_exponent = 2 * quad(lambda x: np.sqrt(2 * mass * (depth - fc * x)),
                           0, depth / fc)[0]
eps = permittivity * sc.epsilon_0
field_gradient = sc.e * doping_cm3 * 1e6 / eps
width_nm = fc_mv * 1e8 / field_gradient * 1e9
bias = 0.5 * fc_mv * 1e8 * width_nm * 1e-9
field_change = length_opt / width_nm
m_dos = (m_long * m_trans**2)**(1 / 3)
n_band = 12 * (m_dos * kt / (2 * np.pi * hbar2_m0))**1.5 * 1e21

tau_au = tau * 1e-15 / sc.physical_constants["atomic unit of time"][0]
tau_thermal = hbar_ev_fs / (2 * kt)
print(f"Input characteristic field: {fc_mv:.3f} MV/cm")
print(f"Input tunnelling mass: {mass_ratio:.3f} electron masses")
print(f"Input thermal depth (rough): {depth:.3f} eV")
print(f"Input temperature: {temperature:.1f} K")
print(f"Tunnelling time, formula: {tau:.3f} fs")
print(f"Tunnelling time, atomic units: {tau_au:.1f} a.u.")
print(f"Tunnelling time, Airy quadrature: {tau_airy:.3f} fs")
print(f"Energy slope b = 2 tau/hbar: {b:.3f} 1/eV")
print(f"Thermal time hbar/(2kT): {tau_thermal:.3f} fs")
print(f"Remaining time tau1: {tau - tau_thermal:.3f} fs")
print(f"Optimum energy below band edge at Fc: {energy_opt:.5f} eV")
print(f"Tunnel length at Fc: {length_opt:.3f} nm")
print(f"Under-barrier time by quadrature: {transit:.3f} fs")
print(f"Diagonalization log enhancement, mass 1: {grid_log:.5f}")
print(f"Diagonalization log enhancement, <111>: {log_111:.5f}")
print(f"Model phonon band: {omega[0]:.3f} to {omega[-1]:.3f} eV")
print(f"Inferred total Huang-Rhys factor: {coupling:.4f}")
print(f"Inferred relaxation energy: {relaxation:.4f} eV")
print(f"Effective phonon spacing: {spacing:.4f} eV")
print(f"Explicit lattice log slope: {slope_lattice:.3f} 1/eV")
print(f"Lattice-model fitted Fc: {fc_lattice:.5f} MV/cm")
print(f"Time re-extracted from lattice model: {tau_lattice:.3f} fs")
for field_mv in (0.05, 0.10, 0.20):
    law = np.exp((field_mv / fc_mv)**2)
    full = lattice_rate(0.1 * field_mv) / rate_zero
    print(f"Enhancement at {field_mv:.2f} MV/cm: law {law:.4f}, "
          f"lattice {full:.4f}")
for temp in (250.0, 350.0):
    b_temp = brentq(lambda s: supplied_energy(s, temp, coupling) - depth,
                    0.5 / (k_ev * temp), 300)
    tau_temp = b_temp * hbar_ev_fs / 2
    fc_temp = 10 * np.sqrt(24 * mass / b_temp**3)
    print(f"At {temp:.0f} K: tau {tau_temp:.3f} fs, Fc {fc_temp:.4f} MV/cm")
print(f"Silicon masses (rough): long {m_long:.2f}, trans {m_trans:.2f} m0")
print(f"Silicon conductivity mass: {m_cond:.4f} electron masses")
print(f"Enhancement at Fc for <100> field: {enhancement_100:.4f}")
print(f"Time if mass is 0.19: {tunnelling_time(m_trans, fc_mv):.3f} fs")
print(f"Time if mass is 0.98: {tunnelling_time(m_long, fc_mv):.3f} fs")
print(f"Time if Fc is 10 percent higher: "
      f"{tunnelling_time(mass_ratio, 1.1 * fc_mv):.3f} fs")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Coulomb lowering if left charged: {lowering:.4f} eV")
print(f"Coulomb Boltzmann factor if left charged: {np.exp(lowering/kt):.2f}")
print(f"Direct tunnelling exponent: {direct_exponent:.1f}")
print(f"Thermal activation exponent I/kT: {depth/kt:.2f}")
print(f"Doping: {doping_cm3:.2e} cm^-3")
print(f"Depletion width for edge field Fc: {width_nm:.1f} nm")
print(f"Total junction potential drop: {bias:.3f} V")
print(f"Field change along tunnel path: {100*field_change:.3f} percent")
print(f"Band filling n/Nc outside depletion: {doping_cm3/n_band:.3e}")
print(f"Band gap (rough): {gap:.2f} eV")
print(f"Optimum energy divided by band gap: {energy_opt/gap:.4f}")
print(f"Breakdown field (rough): {breakdown_mv:.1f} MV/cm")
print(f"Fc divided by breakdown field: {fc_mv/breakdown_mv:.3f}")
print("success")
```

Running it gives:

```
Input characteristic field: 0.100 MV/cm
Input tunnelling mass: 0.260 electron masses
Input thermal depth (rough): 0.550 eV
Input temperature: 300.0 K
Tunnelling time, formula: 30.790 fs
Tunnelling time, atomic units: 1272.9 a.u.
Tunnelling time, Airy quadrature: 30.790 fs
Energy slope b = 2 tau/hbar: 93.557 1/eV
Thermal time hbar/(2kT): 12.730 fs
Remaining time tau1: 18.060 fs
Optimum energy below band edge at Fc: 0.03207 eV
Tunnel length at Fc: 3.207 nm
Under-barrier time by quadrature: 30.790 fs
Diagonalization log enhancement, mass 1: 0.74983
Diagonalization log enhancement, <111>: 2.88655
Model phonon band: 0.015 to 0.063 eV
Inferred total Huang-Rhys factor: 1.0728
Inferred relaxation energy: 0.0418 eV
Effective phonon spacing: 0.0447 eV
Explicit lattice log slope: 94.474 1/eV
Lattice-model fitted Fc: 0.09924 MV/cm
Time re-extracted from lattice model: 30.947 fs
Enhancement at 0.05 MV/cm: law 1.2840, lattice 1.2941
Enhancement at 0.10 MV/cm: law 2.7183, lattice 2.7605
Enhancement at 0.20 MV/cm: law 54.5982, lattice 45.5139
At 250 K: tau 33.792 fs, Fc 0.0870 MV/cm
At 350 K: tau 28.507 fs, Fc 0.1123 MV/cm
Silicon masses (rough): long 0.98, trans 0.19 m0
Silicon conductivity mass: 0.2598 electron masses
Enhancement at Fc for <100> field: 3.0540
Time if mass is 0.19: 27.734 fs
Time if mass is 0.98: 47.918 fs
Time if Fc is 10 percent higher: 28.895 fs
Relative permittivity (rough): 11.7
Coulomb lowering if left charged: 0.0702 eV
Coulomb Boltzmann factor if left charged: 15.09
Direct tunnelling exponent: 142.1
Thermal activation exponent I/kT: 21.27
Doping: 1.00e+16 cm^-3
Depletion width for edge field Fc: 646.6 nm
Total junction potential drop: 3.233 V
Field change along tunnel path: 0.496 percent
Band filling n/Nc outside depletion: 3.531e-04
Band gap (rough): 1.12 eV
Optimum energy divided by band gap: 0.0286
Breakdown field (rough): 0.3 MV/cm
Fc divided by breakdown field: 0.333
success
```
